# Boltzmann and Fermi-Dirac charge in a gated two-dimensional channel: verification in Python

```python
# RESULT UNDER TEST
# A gated sheet with one parabolic subband obeys V = eta*Vt + q*n/C.
# Boltzmann statistics give n_B = (N/beta) * W0(beta*exp(V/Vt)).
# At equal V its excess over the Fermi-Dirac density n_F reaches a fraction
# delta exactly once if beta*delta < 1, and never otherwise. The crossing obeys
#     ln(1+delta) + beta*delta*nu = ln((exp(nu)-1)/nu),   nu = n_F/N.
# V: gate voltage from the uncharged band-edge condition; Vt = kT/q
# eta: Fermi level above subband edge in kT; N = m*kT/(pi*hbar^2)
# C: insulator capacitance per area; beta = q^2*m/(pi*hbar^2*C)
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import lambertw, j0

q, kB, hbar, m0, eps0 = sc.e, sc.k, sc.hbar, sc.m_e, sc.epsilon_0

# Rough typical inputs for an atomically thin In2O3 channel under HfO2
mass, temperature = 0.2, 300.0
oxide_thickness, oxide_kappa = 5e-9, 18.0
film_thickness, film_kappa = 1e-9, 9.0
trap_density_per_eV = 5e16          # per m^2 per eV
heavy_mass, hot_temperature = 0.3, 400.0
barrier_eV, tunnel_mass = 2.0, 0.15
delta = 0.10


def density_scale(m, T):
    return m * m0 * kB * T / (np.pi * hbar**2)


def quantum_capacitance(m):
    return q**2 * m * m0 / (np.pi * hbar**2)


def occupation_density(eta, N, kind):
    return N * (np.logaddexp(0.0, eta) if kind == "FD" else np.exp(eta))


def direct_density(V, C, m, T, kind, C_trap=0.0):
    """Solve the charge balance for the channel potential, in volts."""
    Vt, N = kB * T / q, density_scale(m, T)

    def balance(phi):
        return (C * (V - phi) - C_trap * phi
                - q * occupation_density(phi / Vt, N, kind))
    phi = brentq(balance, -2.0, C * V / (C + C_trap),
                 xtol=1e-15, rtol=1e-14, maxiter=3000)
    return occupation_density(phi / Vt, N, kind)


def direct_departure(V, C, m, T, C_trap=0.0):
    return (direct_density(V, C, m, T, "MB", C_trap)
            / direct_density(V, C, m, T, "FD", C_trap) - 1)


def direct_crossing(C, m, T, C_trap=0.0):
    V = brentq(lambda v: direct_departure(v, C, m, T, C_trap) - delta,
               -0.3, 15.0, xtol=1e-12)
    return V, direct_density(V, C, m, T, "FD", C_trap)


def h(nu):
    return nu + np.log(-np.expm1(-nu)) - np.log(nu)


def reduced_crossing(beta):
    return brentq(lambda x: h(x) - delta * beta * x - np.log1p(delta),
                  1e-8, 1e4, xtol=1e-13)


def lambert_density(V, C, m, T):
    beta = quantum_capacitance(m) / C
    z = beta * np.exp(V * q / (kB * T))
    return density_scale(m, T) * lambertw(z).real / beta


Vt = kB * temperature / q
N = density_scale(mass, temperature)
C = oxide_kappa * eps0 / oxide_thickness
CQ = quantum_capacitance(mass)
beta = CQ / C

# Density formulas against integration over wave vectors
for eta in (-6.0, -1.0, 0.5, 4.0):
    def energy_kT(k_nm):
        return (hbar * k_nm * 1e9)**2 / (2 * mass * m0 * kB * temperature)
    for kind in ("FD", "MB"):
        offset = 1.0 if kind == "FD" else 0.0
        integral = quad(lambda k: k / np.pi
                        / (np.exp(energy_kT(k) - eta) + offset),
                        0, 4.0, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
        assert np.isclose(integral * 1e18, occupation_density(eta, N, kind),
                          rtol=1e-7)

# Lambert solution against direct solution of the charge balance
for V in (-0.2, 0.0, 0.1, 0.5, 2.0):
    assert np.isclose(lambert_density(V, C, mass, temperature),
                      direct_density(V, C, mass, temperature, "MB"), rtol=1e-9)

# Existence, uniqueness and upper limit of the departure
for b in (0.5, 2.0, 8.0, 12.0):
    Cb = CQ / b
    scan = np.array([direct_departure(V, Cb, mass, temperature)
                     for V in np.linspace(-0.3, 15.0, 100)])
    assert np.all(scan > 0) and np.all(np.diff(scan) > 0)
    assert scan[-1] < 1 / b and scan[-1] > 0.85 / b
    assert (scan[-1] > delta) == (b * delta < 1)
    if b * delta < 1:
        nu_b = direct_crossing(Cb, mass, temperature)[1] / N
        assert np.isclose(nu_b, reduced_crossing(b), rtol=1e-6)

# The example: two roads to the crossing
V_cross, n_cross = direct_crossing(C, mass, temperature)
nu = reduced_crossing(beta)
eta_cross = np.log(np.expm1(nu))
assert np.isclose(n_cross / N, nu, rtol=1e-7)
assert np.isclose(V_cross, Vt * (eta_cross + beta * nu), rtol=1e-7)
a = 0.5 - delta * beta
nu_estimate = 12 * (-a + np.sqrt(a**2 + np.log1p(delta) / 6))
assert abs(nu_estimate / nu - 1) < 0.01

# Equal Fermi level: ratio of the two occupation formulas
nu_equal_level = reduced_crossing(0.0)
eta_equal_level = brentq(lambda x: np.exp(x) / np.logaddexp(0, x)
                         - 1 - delta, -10, 5)
assert np.isclose(np.logaddexp(0, eta_equal_level), nu_equal_level, rtol=1e-8)

# Temperature and trap rules against direct solutions
V_hot, n_hot = direct_crossing(C, mass, hot_temperature)
assert np.isclose(n_hot / n_cross, hot_temperature / temperature, rtol=1e-6)
assert np.isclose(V_hot / V_cross, hot_temperature / temperature, rtol=1e-6)
C_trap = q * trap_density_per_eV
beta_trap = beta / (1 + C_trap / C)
V_trap, n_trap = direct_crossing(C, mass, temperature, C_trap)
assert np.isclose(n_trap / N, reduced_crossing(beta_trap), rtol=1e-6)

# Finite film: average Hartree potential of a hard-wall ground state
x = np.linspace(0, 1, 4001)
profile = 2 * np.sin(np.pi * x)**2
enclosed = cumulative_trapezoid(profile, x, initial=0)
drop = cumulative_trapezoid(1 - enclosed, x, initial=0)
depth_fraction = simpson(profile * drop, x=x)
assert np.isclose(depth_fraction, 1 / 3 + 5 / (8 * np.pi**2), atol=1e-6)
C_film = film_kappa * eps0 / (depth_fraction * film_thickness)
C_spread = 1 / (1 / C + 1 / C_film)
V_spread, n_spread = direct_crossing(C_spread, mass, temperature)
V_heavy, n_heavy = direct_crossing(C, heavy_mass, temperature)

# Exchange lowering at the band bottom; surroundings are HfO2 and air.
# Screening by the metal gate and the Coulomb-hole term are left out.
kappa_mean = (oxide_kappa + 1) / 2
k_thermal = np.sqrt(mass * m0 * kB * temperature) / hbar
coulomb = q**2 / (4 * np.pi * eps0 * kappa_mean)


def fermi(s):
    return 1 / (np.exp(s**2 / 2 - eta_cross) + 1)


bare_integral = quad(fermi, 0, 12)[0]
s = np.linspace(0, 12, 1001)
r = np.linspace(0, 16, 1001)
density_matrix = simpson(s * fermi(s) * j0(np.outer(r, s)), x=s, axis=1)
assert np.isclose(simpson(density_matrix, x=r), bare_integral, rtol=1e-4)
compressibility = N / (kB * temperature) * fermi(0.0)
step = 1e-4
slope = (occupation_density(eta_cross + step, N, "FD")
         - occupation_density(eta_cross - step, N, "FD")) / (2 * step)
assert np.isclose(slope / (kB * temperature), compressibility, rtol=1e-6)
q_screen = 2 * np.pi * coulomb * compressibility
s_screen = q_screen / k_thermal
screened_integral = quad(lambda y: fermi(y) * y / (y + s_screen), 0, 12)[0]
exchange_bare = coulomb * k_thermal * bare_integral / q
exchange_screened = coulomb * k_thermal * screened_integral / q

# Second subband, oxide field and direct tunnelling
spacing_needed = Vt * (eta_cross - np.log(np.expm1(0.01 * nu)))
assert np.isclose(occupation_density(eta_cross - spacing_needed / Vt, N, "FD"),
                  0.01 * n_cross, rtol=1e-7)
spacing_wall = 3 * (np.pi * hbar / film_thickness)**2 / (2 * mass * m0 * q)
oxide_field = q * n_cross / (oxide_kappa * eps0)
tunnel_exponent = quad(lambda z: 2 * np.sqrt(
    2 * tunnel_mass * m0 * q * (barrier_eV - oxide_field * z * 1e-9))
    / hbar * 1e-9, 0, oxide_thickness * 1e9)[0]

# A thick oxide removes the crossing
critical_thickness = oxide_kappa * eps0 / (delta * CQ)
C_thick = oxide_kappa * eps0 / 20e-9
thick_scan = [direct_departure(V, C_thick, mass, temperature)
              for V in np.linspace(-0.3, 15, 60)]
assert max(thick_scan) < C_thick / CQ < delta

cm2 = 1e-4
print(f"Inputs: mass {mass} m0, T {temperature:.0f} K, one valley")
print(f"Oxide: {oxide_thickness*1e9:.1f} nm, permittivity {oxide_kappa:.0f}")
print(f"Film: {film_thickness*1e9:.1f} nm, permittivity {film_kappa:.0f}")
print(f"Thermal voltage Vt = {Vt*1e3:.3f} mV")
print(f"Density scale N = {N*cm2:.4e} cm^-2")
print(f"Insulator capacitance C = {C*100:.4f} uF/cm2")
print(f"Degenerate quantum capacitance = {CQ*100:.4f} uF/cm2")
print(f"beta = {beta:.4f}; departure limit 1/beta = {100/beta:.2f} %")
print("V (V) | n_Boltzmann (cm^-2) | n_Fermi (cm^-2) | departure (%)")
for V in (-0.1, 0.0, 0.1, 0.2, 0.5, 1.0):
    nb = lambert_density(V, C, mass, temperature)
    nf = direct_density(V, C, mass, temperature, "FD")
    print(f"{V:5.2f} | {nb*cm2:.4e} | {nf*cm2:.4e} | {100*(nb/nf-1):.3f}")
z_cross = beta * np.exp(V_cross / Vt)
print("Ten percent point at equal gate voltage:")
print(f"  nu = {nu:.5f}; quadratic estimate = {nu_estimate:.5f}")
print(f"  eta = {eta_cross:.5f}; u = {V_cross/Vt:.5f}")
print(f"  gate voltage = {V_cross:.5f} V")
print(f"  Fermi-Dirac density = {n_cross*cm2:.4e} cm^-2")
nb_cross = lambert_density(V_cross, C, mass, temperature)
print(f"  Boltzmann density = {nb_cross*cm2:.4e} cm^-2")
print(f"  Lambert argument = {z_cross:.4f}; W0 = {lambertw(z_cross).real:.5f}")
print(f"  insulator voltage drop from channel charge = {q*n_cross/C*1e3:.2f} mV")
print("Ten percent point at equal Fermi level:")
print(f"  eta = {eta_equal_level:.5f}; nu = {nu_equal_level:.5f}")
print(f"  density = {nu_equal_level*N*cm2:.4e} cm^-2")
print(f"No crossing at or above oxide thickness {critical_thickness*1e9:.2f} nm")
print(f"20 nm oxide: departure limit = {100*C_thick/CQ:.2f} %")
print("Changed model: effective beta | V (V) | n_Fermi (cm^-2)")
print(f"  charge spread, hard walls: {CQ/C_spread:.3f} | {V_spread:.4f} | {n_spread*cm2:.3e}")
print(f"  traps: {beta_trap:.3f} | {V_trap:.4f} | {n_trap*cm2:.3e}")
beta_heavy = quantum_capacitance(heavy_mass) / C
print(f"  mass {heavy_mass} m0: {beta_heavy:.3f} | {V_heavy:.4f} | {n_heavy*cm2:.3e}")
print(f"  {hot_temperature:.0f} K: {beta:.3f} | {V_hot:.4f} | {n_hot*cm2:.3e}")
print(f"Trap density used = {trap_density_per_eV*cm2:.1e} cm^-2 eV^-1")
print(f"Hartree depth / film thickness = {depth_fraction:.4f}")
print(f"Mean permittivity for exchange = {kappa_mean:.1f}")
print(f"Exchange lowering, bare, without metal gate = {exchange_bare*1e3:.1f} meV")
print(f"Exchange lowering, screened = {exchange_screened*1e3:.1f} meV")
print(f"Subband spacing for 1 % occupation = {spacing_needed:.3f} eV")
print(f"Hard-wall subband spacing = {spacing_wall:.2f} eV")
print(f"Oxide field from channel charge at crossing = {oxide_field*1e-8:.3f} MV/cm")
print(f"Tunnel barrier above the occupied subband {barrier_eV:.1f} eV, tunnel mass {tunnel_mass:.2f} m0")
print(f"WKB exponent = {tunnel_exponent:.2f}; factor = {np.exp(-tunnel_exponent):.1e}")
print("all good")
```

Running it gives:

```
Inputs: mass 0.2 m0, T 300 K, one valley
Oxide: 5.0 nm, permittivity 18
Film: 1.0 nm, permittivity 9
Thermal voltage Vt = 25.852 mV
Density scale N = 2.1598e+12 cm^-2
Insulator capacitance C = 3.1875 uF/cm2
Degenerate quantum capacitance = 13.3856 uF/cm2
beta = 4.1994; departure limit 1/beta = 23.81 %
V (V) | n_Boltzmann (cm^-2) | n_Fermi (cm^-2) | departure (%)
-0.10 | 4.1624e+10 | 4.1257e+10 | 0.889
 0.00 | 6.3203e+11 | 5.9279e+11 | 6.618
 0.10 | 2.0231e+12 | 1.8381e+12 | 10.063
 0.20 | 3.7019e+12 | 3.3145e+12 | 11.685
 0.50 | 9.2020e+12 | 8.0444e+12 | 14.390
 1.00 | 1.8782e+13 | 1.6069e+13 | 16.888
Ten percent point at equal gate voltage:
  nu = 0.83214; quadratic estimate = 0.83104
  eta = 0.26101; u = 3.75551
  gate voltage = 0.09709 V
  Fermi-Dirac density = 1.7973e+12 cm^-2
  Boltzmann density = 1.9770e+12 cm^-2
  Lambert argument = 179.5494; W0 = 3.84395
  insulator voltage drop from channel charge = 90.34 mV
Ten percent point at equal Fermi level:
  eta = -1.57768; nu = 0.18769
  density = 4.0537e+11 cm^-2
No crossing at or above oxide thickness 11.91 nm
20 nm oxide: departure limit = 5.95 %
Changed model: effective beta | V (V) | n_Fermi (cm^-2)
  charge spread, hard walls: 4.866 | 0.2000 | 2.957e+12
  traps: 3.356 | 0.0428 | 1.108e+12
  mass 0.3 m0: 6.299 | 0.7806 | 1.341e+13
  400 K: 4.199 | 0.1294 | 2.396e+12
Trap density used = 5.0e+12 cm^-2 eV^-1
Hartree depth / film thickness = 0.3967
Mean permittivity for exchange = 9.5
Exchange lowering, bare, without metal gate = 35.0 meV
Exchange lowering, screened = 11.0 meV
Subband spacing for 1 % occupation = 0.130 eV
Hard-wall subband spacing = 5.64 eV
Oxide field from channel charge at crossing = 0.181 MV/cm
Tunnel barrier above the occupied subband 2.0 eV, tunnel mass 0.15 m0
WKB exponent = 27.74; factor = 9.0e-13
all good
```
